# Half-Value Surface Heating at the Straight Edge of a Laser-Lit Half-Plane: a numerical check

```python
"""Edge heating of a half-illuminated surface in linear heat conduction.

Result under test: if flux I enters the surface z=0 of a laterally uniform
solid only where x>0, the temperature rise at x=0 is half the rise far inside
the lit region, at every time and depth.
Symbols: k conductivity, C heat capacity per volume, D=k/C, t pulse time,
ell=sqrt(4 D t), s=x/ell. The solver uses lengths in ell, time in t, rises in K;
its flux parameter is I*ell/k in K.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcx, exp1, fresnel


def stretched(first, growth, total):
    """Cell widths growing geometrically until they cover the total length."""
    count = int(np.ceil(np.log(1 + total * growth / first) / np.log(1 + growth)))
    return first * (1 + growth) ** np.arange(count)


def simulate(flux, mesh=1.0, steps=80, k_slope=0.0, c_slope=0.0, a_slope=0.0,
             grading=0.0, dark_factor=1.0, loss=0.0, shaped=False):
    """Implicit finite volumes; the grid is deliberately not mirror symmetric."""
    left = stretched(0.010 * mesh, 0.12 * mesh, 5.0)[::-1]
    right = stretched(0.015 * mesh, 0.10 * mesh, 6.0)
    dx = np.concatenate([left, right])
    dz = stretched(0.015 * mesh, 0.14 * mesh, 5.0)
    x = np.cumsum(dx) - dx / 2 - left.sum()
    z = np.cumsum(dz) - dz / 2
    nx, nz = len(x), len(z)
    lit = x > 0
    base_k = np.outer(np.where(lit, 1.0, dark_factor), 1 + grading * np.exp(-z))
    volume = np.outer(dx, dz)
    rise = np.zeros((nx, nz))
    peak = 0.0
    times = np.linspace(0, 1, steps + 1) ** 2
    passes = 3 if (k_slope or c_slope or a_slope) else 1
    for start, end in zip(times[:-1], times[1:]):
        strength = np.sin(np.pi * (start + end) / 2) if shaped else 1.0
        guess = rise
        for _ in range(passes):
            k = base_k * (1 + k_slope * guess)
            cap = volume * (1 + c_slope * (guess + rise) / 2) / (end - start)
            gx = 0.125 * (k[1:] + k[:-1]) * dz / np.diff(x)[:, None]
            gz = 0.125 * (k[:, 1:] + k[:, :-1]) * dx[:, None] / np.diff(z)
            diagonal = cap.copy()
            diagonal[1:] += gx
            diagonal[:-1] += gx
            diagonal[:, 1:] += gz
            diagonal[:, :-1] += gz
            diagonal[:, 0] += 0.25 * loss * dx
            source = cap * rise
            source[:, 0] += (0.25 * flux * strength * lit * dx
                             * (1 + a_slope * guess[:, 0]))
            band = np.zeros((nz + 1, nx * nz))
            band[0] = diagonal.ravel()
            below = np.zeros((nx, nz))
            below[:, :-1] = -gz
            band[1] = below.ravel()
            band[nz, :(nx - 1) * nz] = -gx.ravel()
            guess = solveh_banded(band, source.ravel(), lower=True).reshape(nx, nz)
        rise = guess
        peak = max(peak, rise.max())
    return x, z, rise, peak


def edge_and_interior(x, values):
    """Values at the edge and four diffusion lengths inside the lit region."""
    return np.interp(0.0, x, values), np.interp(4.0, x, values)


def edge_ratio(result):
    edge, interior = edge_and_interior(result[0], result[2][:, 0])
    return edge / interior


def profile(s):
    """Closed form of surface rise divided by its deep-interior value."""
    if s == 0:
        return 0.5
    return 0.5 * (1 + erf(s) + s * exp1(s * s) / np.sqrt(np.pi))


def profile_from_point_sources(s):
    """Sum of steady point sources erfc(r)/r over the lit half-plane."""
    def radial(angle):
        reach = min(abs(s) / np.cos(angle), 12.0)
        return quad(erfc, 0, reach, epsabs=1e-11)[0]
    full = quad(erfc, 0, 12)[0]
    near = quad(radial, -np.pi / 2, np.pi / 2, epsabs=1e-9)[0]
    total = np.pi * full + near if s > 0 else np.pi * full - near
    return total / (2 * np.pi * full)


def mask_intensity(v):
    """Fresnel intensity behind a straight mask edge, v>0 on the lit side."""
    sine, cosine = fresnel(v)
    return 0.5 * ((0.5 + cosine) ** 2 + (0.5 + sine) ** 2)


# Example inputs: rough typical niobium data and chosen pulse values
k0 = 0.55                # W/(cm K)
heat_capacity = 2.3      # J/(cm^3 K)
k_slope, c_slope = 3e-4, 2e-4   # relative change per K of rise
melting = 2700.0         # K
optical_depth = 20e-7    # cm
absorbed = 3e6           # W/cm^2
pulse = 100e-9           # s
base = 300.0             # K
a_slope = 2e-4           # trial relative absorptivity change per K
activation = 1.5         # trial activation energy, eV
wavelength, gap = 0.532, 10.0   # um, light and mask-to-surface distance

D = k0 / heat_capacity
ell = np.sqrt(4 * D * pulse)
ell_um = ell * 1e4
flux = absorbed * ell / k0
interior_rise = 2 * absorbed / k0 * np.sqrt(D * pulse / np.pi)
edge_rise = profile(0) * interior_rise
T_in, T_edge = base + interior_rise, base + edge_rise

# Linear homogeneous solid: half value, absolute value and lateral profile
linear = simulate(flux)
x, z, rise, _ = linear
linear_ratio = edge_ratio(linear)
assert abs(linear_ratio - 0.5) < 0.004
numeric_interior = edge_and_interior(x, rise[:, 0])[1]
depth = z[0]
exact_interior = interior_rise * (np.exp(-depth**2)
                                  - np.sqrt(np.pi) * depth * erfc(depth))
assert abs(numeric_interior / exact_interior - 1) < 0.015
for s in (-0.5, 0.5, 1.0):
    scaled = np.interp(s, x, rise[:, 0]) / numeric_interior
    assert abs(scaled - profile(s)) < 0.01
quadrature_error = max(abs(profile_from_point_sources(s) - profile(s))
                       for s in (-0.7, 0.3, 1.0))
assert quadrature_error < 1e-6

# Half value below the surface as well
deep_index = np.argmin(abs(z - 0.5))
buried_edge, buried_in = edge_and_interior(x, rise[:, deep_index])
assert abs(buried_edge / buried_in - 0.5) < 0.004

# Depth-graded solid with surface loss and a shaped pulse; dark-side bound
grading, loss = 0.8, 0.5
graded = simulate(flux, grading=grading, loss=loss, shaped=True)
graded_ratio = edge_ratio(graded)
assert abs(graded_ratio - 0.5) < 0.004
gx_pos, _, g_rise, g_peak = graded
dark = (gx_pos < 0) & (gx_pos > -3)
bound = 0.5 * g_peak * np.exp(-gx_pos[dark] ** 2 / (1 + grading))
assert np.all(g_rise[dark] <= bound[:, None])

# Cases outside the theorem, read at first-cell centres on a single grid.
# For the better-conducting dark side the exact surface ratio is 0.299, so the
# grid value is about 0.007 too high.
unequal_ratio = edge_ratio(simulate(flux, dark_factor=3.0))
assert abs(unequal_ratio - 0.5) > 0.03
same_D = simulate(flux, k_slope=k_slope, c_slope=k_slope)
surface = same_D[2][:, 0]
theta_edge, theta_in = edge_and_interior(same_D[0],
                                         surface + k_slope * surface**2 / 2)
kirchhoff_ratio = theta_edge / theta_in
same_D_ratio = edge_ratio(same_D)
assert abs(kirchhoff_ratio - 0.5) < 0.004
assert same_D_ratio > 0.51

# Variable niobium properties, with a mesh and time-step convergence test.
# Rises are read at the first-cell centre; at the surface itself they are about
# 10 K (interior) and 6 K (edge) higher.
variable = simulate(flux, k_slope=k_slope, c_slope=c_slope)
variable_ratio = edge_ratio(variable)
variable_edge, variable_in = edge_and_interior(variable[0], variable[2][:, 0])
coarse = simulate(flux, mesh=1.5, steps=50, k_slope=k_slope, c_slope=c_slope)
ratio_shift = edge_ratio(coarse) - variable_ratio
coarse_in = edge_and_interior(coarse[0], coarse[2][:, 0])[1]
assert abs(ratio_shift) < 0.004
assert abs(coarse_in / variable_in - 1) < 0.02
assert variable_ratio > 0.505
absorb_ratio = edge_ratio(simulate(flux, a_slope=a_slope))
assert absorb_ratio < 0.495

# Mask diffraction: check the intensity by a rotated contour, then the heating
v_test = 0.8
turn = np.exp(1j * np.pi / 4)


def contour(q):
    return turn * np.exp(0.5j * np.pi * (-v_test + q * turn) ** 2)


amplitude = (quad(lambda q: contour(q).real, 0, 12)[0]
             + 1j * quad(lambda q: contour(q).imag, 0, 12)[0])
assert abs(abs(amplitude) ** 2 / 2 - mask_intensity(v_test)) < 1e-7
v_per_s = ell_um * np.sqrt(2 / (wavelength * gap))


def weighted(s):
    return (exp1(s * s) / (2 * np.sqrt(np.pi))
            * (mask_intensity(v_per_s * s) + mask_intensity(-v_per_s * s)))


diffraction_ratio = quad(weighted, 0, 1, limit=200)[0] + quad(weighted, 1, 6, limit=200)[0]
assert diffraction_ratio < 0.49

# Finite optical depth and thermal radiation
buried_source = absorbed * pulse / (heat_capacity * optical_depth) * quad(
    lambda p: 2 * p * erfcx(p * np.sqrt(D * pulse) / optical_depth),
    0, 1, points=[0.01, 0.1], limit=200)[0]
optical_drop = interior_rise - buried_source
assert abs(optical_drop / (absorbed * optical_depth / k0) - 1) < 0.03
radiated = constants.Stefan_Boltzmann * 1e-4 * T_in**4 / absorbed
assert T_in < melting and radiated < 1e-3

deep_distance = brentq(lambda s: profile(s) - 0.99, 0.01, 4) * ell_um
offset = 0.1
kB_eV = constants.k / constants.e
rate_ratio = np.exp(activation / kB_eV * (1 / T_edge - 1 / T_in))

print(f"Nb conductivity, rough input: {k0:.2f} W/(cm K)")
print(f"Nb heat capacity, rough input: {heat_capacity:.1f} J/(cm3 K)")
print(f"Nb melting point, rough input: {melting:.0f} K")
print(f"absorbed flux, input: {absorbed/1e6:.1f} MW/cm2")
print(f"pulse duration, input: {pulse*1e9:.0f} ns")
print(f"starting temperature, input: {base:.0f} K")
print(f"absorbed energy density: {absorbed*pulse:.2f} J/cm2")
print(f"diffusivity D: {D:.4f} cm2/s")
print(f"diffusion length sqrt(4Dt): {ell_um:.3f} um")
print(f"deep-interior surface rise: {interior_rise:.1f} K")
print(f"edge surface rise: {edge_rise:.1f} K")
print(f"deep-interior surface temperature: {T_in:.1f} K")
print(f"edge surface temperature: {T_edge:.1f} K")
print(f"absolute temperature ratio edge/interior: {T_edge/T_in:.3f}")
print(f"distance inside edge for 99% of interior rise: {deep_distance:.2f} um")
print(f"probe displacement, input: {offset:.1f} um")
print(f"rise/interior, displaced to lit side: {profile(offset/ell_um):.4f}")
print(f"rise/interior, displaced to dark side: {profile(-offset/ell_um):.4f}")
print(f"trial activation energy, input: {activation:.1f} eV")
print(f"annealing rate ratio interior/edge at pulse end, constant properties: {rate_ratio:.3g}")
print(f"solver edge/interior, linear uniform solid: {linear_ratio:.4f}")
print(f"same, at depth {z[deep_index]*ell_um:.2f} um: {buried_edge/buried_in:.4f}")
print(f"depth grading of k, test input: {grading:.1f}")
print(f"surface loss h*ell/k, test input: {loss:.1f}")
print(f"solver edge/interior, graded solid with loss: {graded_ratio:.4f}")
print(f"largest closed-profile error against quadrature: {quadrature_error:.1e}")
print(f"edge/interior, dark side conducts 3 times better (grid value, slightly high): {unequal_ratio:.4f}")
print(f"edge/interior rise, variable k but constant D: {same_D_ratio:.4f}")
print(f"edge/interior Kirchhoff variable, same case: {kirchhoff_ratio:.4f}")
print(f"relative k slope, rough input: {k_slope:.1e} 1/K")
print(f"relative heat-capacity slope, rough input: {c_slope:.1e} 1/K")
print(f"interior first-cell rise with variable Nb properties: {variable_in:.0f} K")
print(f"edge first-cell rise with variable Nb properties: {variable_edge:.0f} K")
print(f"edge/interior in first cell with variable Nb properties: {variable_ratio:.4f}")
print(f"shift of that ratio on coarser mesh and steps: {ratio_shift:+.4f}")
print(f"shift of that interior rise, same test: {coarse_in-variable_in:+.1f} K")
print(f"trial absorptivity slope, input: {a_slope:.1e} 1/K")
print(f"edge/interior with that absorptivity slope: {absorb_ratio:.4f}")
print(f"light wavelength, input: {wavelength*1e3:.0f} nm")
print(f"mask-to-surface gap, input: {gap:.0f} um")
print(f"intensity at mask edge / full intensity: {mask_intensity(0):.3f}")
print(f"edge/interior rise with scalar mask diffraction, no light returned by mask: {diffraction_ratio:.4f}")
print(f"optical depth, rough input: {optical_depth*1e7:.0f} nm")
print(f"interior rise lowered by optical depth: {optical_drop:.1f} K")
print(f"radiated / absorbed flux at interior temperature: {radiated:.1e}")
print("PASS")
```

It prints:

```
Nb conductivity, rough input: 0.55 W/(cm K)
Nb heat capacity, rough input: 2.3 J/(cm3 K)
Nb melting point, rough input: 2700 K
absorbed flux, input: 3.0 MW/cm2
pulse duration, input: 100 ns
starting temperature, input: 300 K
absorbed energy density: 0.30 J/cm2
diffusivity D: 0.2391 cm2/s
diffusion length sqrt(4Dt): 3.093 um
deep-interior surface rise: 951.8 K
edge surface rise: 475.9 K
deep-interior surface temperature: 1251.8 K
edge surface temperature: 775.9 K
absolute temperature ratio edge/interior: 0.620
distance inside edge for 99% of interior rise: 3.52 um
probe displacement, input: 0.1 um
rise/interior, displaced to lit side: 0.5756
rise/interior, displaced to dark side: 0.4244
trial activation energy, input: 1.5 eV
annealing rate ratio interior/edge at pulse end, constant properties: 5.06e+03
solver edge/interior, linear uniform solid: 0.4996
same, at depth 1.62 um: 0.5000
depth grading of k, test input: 0.8
surface loss h*ell/k, test input: 0.5
solver edge/interior, graded solid with loss: 0.5000
largest closed-profile error against quadrature: 1.7e-13
edge/interior, dark side conducts 3 times better (grid value, slightly high): 0.3056
edge/interior rise, variable k but constant D: 0.5273
edge/interior Kirchhoff variable, same case: 0.4996
relative k slope, rough input: 3.0e-04 1/K
relative heat-capacity slope, rough input: 2.0e-04 1/K
interior first-cell rise with variable Nb properties: 846 K
edge first-cell rise with variable Nb properties: 444 K
edge/interior in first cell with variable Nb properties: 0.5252
shift of that ratio on coarser mesh and steps: -0.0003
shift of that interior rise, same test: -4.7 K
trial absorptivity slope, input: 2.0e-04 1/K
edge/interior with that absorptivity slope: 0.4806
light wavelength, input: 532 nm
mask-to-surface gap, input: 10 um
intensity at mask edge / full intensity: 0.250
edge/interior rise with scalar mask diffraction, no light returned by mask: 0.3794
optical depth, rough input: 20 nm
interior rise lowered by optical depth: 10.8 K
radiated / absorbed flux at interior temperature: 4.6e-06
PASS
```
